Dear colleague,

A donor in a doped semiconductor binds its electron less strongly as mobile electrons screen the donor charge. Replacing the screened Coulomb well by a Hulthén well gives the s levels in closed form. Below I derive these levels, the screening strength at which the last one disappears, and what they imply for the screened Coulomb well itself. The last section puts in numbers for chlorine-doped CdTe.

**1. Premises and units**

The conduction band has one isotropic, parabolic minimum with effective mass m and spin degeneracy 2. The donor is a fixed point charge +e, with e > 0, in a medium of permittivity ε = ε_r ε₀. Formulas are in SI units, and energies of bound states are counted from the band edge. The donor units of length and energy are

a = 4πεħ²/(m e²),  Ry* = ħ²/(2ma²) = e²/(8πεa).  (1)

The mobile electrons have mean density n, neutralised by a uniform positive background. Their density responds locally and linearly to the donor's potential φ. An electron has potential energy −eφ, so the local density is n(μ + eφ), where μ is the chemical potential measured from the band edge. To first order the excess density is eφ dn/dμ. Poisson's equation away from the donor then reads

∇²φ = q²φ,  q² = (e²/ε) dn/dμ.  (2)

The solution that decays at infinity and approaches the Coulomb potential of +e at the origin is φ = e exp(−qr)/(4πεr). The electron therefore sees the Yukawa well

V_Y(r) = −(e²/4πε) exp(−qr)/r.  (3)

**2. The Hulthén well**

In place of (3), take

V_H(r) = −(e²/4πε) δ exp(−δr)/(1 − exp(−δr)) = −(e²/4πε) δ/(exp(δr) − 1),  (4)

with δ > 0 still free. For an s state write ψ = u(r)/(r√(4π)). A normalisable u is required, and u(0) = 0, since otherwise ψ would behave as 1/r and its Laplacian would contain a delta function at the origin. Put E = −ħ²κ²/(2m) with κ > 0. By (1), e²/(4πε) = 2a Ry*, so the radial equation becomes

u″ = [κ² − (2δ/a)/(exp(δr) − 1)] u.  (5)

Let z = exp(−δr). The origin is now z = 1 and infinity is z = 0. Since d/dr = −δ z d/dz, dividing (5) by δ² gives

z d/dz (z du/dz) = [s² − βz/(1 − z)] u,  s = κ/δ,  β = 2/(δa).  (6)

Near z = 0 the two independent solutions behave as z^s and z^(−s). The second grows as exp(κr) and is excluded by normalisation. So set u = z^s f(z) with f(0) = 1. Applying z d/dz twice yields

z^s [s²f + (2s + 1) z f′ + z² f″].

The s² terms cancel in (6). Multiplying what remains by (1 − z)/z leaves

z(1 − z) f″ + (2s + 1)(1 − z) f′ + βf = 0.  (7)

**3. The quantisation condition**

Insert f = Σ c_k z^k with c₀ = 1. Collecting the terms in z^k gives

(k + 1)(k + 1 + 2s) c_(k+1) = [k(k + 2s) − β] c_k.  (8)

We need f at z = 1, which is the sum of all the coefficients. Let S_N = c₀ + c₁ + … + c_N. I claim that for N ≥ 1

c_N = −β S_(N−1)/[N(N + 2s)].  (9)

For N = 1 this is (8) with k = 0. Suppose it holds for some N. Then

S_N = S_(N−1) + c_N = S_(N−1) {1 − β/[N(N + 2s)]}.

Inserting (9) into (8) with k = N gives

c_(N+1) = −β S_(N−1) {1 − β/[N(N + 2s)]}/[(N + 1)(N + 1 + 2s)] = −β S_N/[(N + 1)(N + 1 + 2s)].

This is (9) for N + 1, so the claim holds by induction. The partial sums are therefore products:

S_N = ∏ {1 − β/[k(k + 2s)]}, k = 1 … N.  (10)

The sum of β/[k(k + 2s)] over k converges, so S_N has a limit as N → ∞. By Abel's theorem that limit is f(1). For the same reason the infinite product vanishes if and only if one of its factors vanishes. The condition u(0) = 0, that is f(1) = 0, thus becomes

β = n_s(n_s + 2s),  n_s = 1, 2, 3, …  (11)

Here n_s is the level number, to be kept apart from the density n. Solving for s and using κ = δs,

κ = (δ/2)(β/n_s − n_s) = 1/(n_s a) − n_s δ/2.  (12)

Since E = −Ry*(κa)², the s levels are

E(n_s) = −Ry* (1/n_s − n_s δa/2)²,  provided n_s² δa < 2.  (13)

The proviso is κ > 0. It must be kept, because the square in (13) would otherwise produce spurious levels beyond the point where κ changes sign.

For n_s = 1, equation (11) gives β = 1 + 2s, hence c₁ = −1, and by (9) all later coefficients vanish. The ground state is, up to normalisation,

u₁ = exp(−κr)[1 − exp(−δr)],  κ = 1/a − δ/2.  (14)

**4. Matching to the screened donor**

At small r the two wells expand as

δ/(exp(δr) − 1) = 1/r − δ/2 + …,  exp(−qr)/r = 1/r − q + …

The Coulomb singularities agree already. The constant terms agree if δ = 2q, which I adopt from here on. The ground-state binding energy B = −E(1) and the tail length ℓ = 1/κ of u₁ are then

B = Ry* (1 − qa)²,  ℓ = a/(1 − qa),  for qa < 1.  (15)

As qa rises to 1, the binding energy vanishes as the square of the distance 1 − qa, and the tail length diverges as its inverse. The two are tied together by B = ħ²/(2mℓ²).

For qa ≥ 1 the proviso in (13) fails for every n_s, so no s level is left. States of higher angular momentum do not bind either: their radial equation contains an additional positive centrifugal energy, which cannot lower the minimum energy. The well is then empty of bound states. I take this loss of the last bound level as the model's criterion for the metallic side of the transition.

**5. What this says about the Yukawa well**

With δ = 2q the Hulthén form can be rewritten as

2q/(exp(2qr) − 1) = q exp(−qr)/sinh(qr).

Because sinh(qr) > qr for r > 0, this is smaller than exp(−qr)/r. The Yukawa well is therefore deeper than the matched Hulthén well at every r > 0. Using u₁ as a trial function in the Yukawa problem gives an energy below −B. By the variational principle the Yukawa binding energy exceeds (15) for every qa < 1.

The trial energy can be written out. Let g = qa and x = r/a, and use u₁ = exp(−(1 − g)x) − exp(−(1 + g)x). Its norm integral over x is

1/(2 − 2g) + 1/(2 + 2g) − 1 = g²/(1 − g²).

The kinetic energy in units of Ry* is the integral of (du₁/dx)² divided by this norm. The integral is (1 − g)/2 + (1 + g)/2 − (1 − g²) = g², so the kinetic energy is 1 − g².

For the potential energy we need the integral of u₁² exp(−gx)/x, whose numerator is

exp(−(2 − g)x) − 2 exp(−(2 + g)x) + exp(−(2 + 3g)x).

The coefficients add up to zero, so Frullani's integral applies and gives

Λ = ln{(2 + g)²/[(2 − g)(2 + 3g)]}.

The potential energy in units of Ry* is −2Λ(1 − g²)/g². Adding the kinetic part and changing the sign, we obtain

B_Y ≥ Ry* (1 − g²)(2Λ/g² − 1),  0 < g < 1,  (16)

for the Yukawa binding energy B_Y. Equation (15) is thus a simple lower bound, and (16) a tighter one from the same wave function.

**6. From electron density to q**

At temperature T let η = μ/(k_B T), and let F_j be the Fermi–Dirac integral normalised by 1/Γ(j + 1). For the band of section 1,

n = N_c F_(1/2)(η),  N_c = 2[m k_B T/(2πħ²)]^(3/2).  (17)

Integration by parts gives dF_(1/2)/dη = F_(−1/2), so (2) becomes

q² = e² N_c F_(−1/2)(η)/(ε k_B T).  (18)

Both n and q increase with η, since the Fermi function does so at every energy. Hence q increases with n, and the density n_c at which qa = 1 is unique. The Yukawa well still binds at every density below n_c, so its own critical density cannot be lower than n_c.

**7. Numbers for CdTe:Cl**

I model chlorine in CdTe as the point donor of section 1. The static dielectric constant at 300 K is 10.2 (compiled value, Rakita 2019). The effective mass is an assumed 0.1 free-electron masses, so the results below belong to the model. Take T = 300 K and a mobile-electron density n = 10¹⁷ cm⁻³.

Equation (1) gives a = 5.40 nm and Ry* = 13.1 meV. From (17), N_c = 7.94 × 10¹⁷ cm⁻³ and η = −2.03. Equation (18) then gives a screening length 1/q = 12.3 nm, so that qa = 0.438.

The closed form (15) yields

B = 4.14 meV,  ℓ = 9.60 nm.

Since qa lies between 1/4 and 1, the proviso in (13) leaves a single s level in the Hulthén well. For the Yukawa well with the same q, the bound (16) guarantees a binding energy of at least 4.67 meV.

Setting qa = 1 in (18) gives η = 0.0662, and (17) turns this into the critical density of the Hulthén model at this temperature:

n_c = 6.40 × 10¹⁷ cm⁻³.

With best wishes